# Depletion charge in a Fermi-level pinning model: which dipole shift is scaled?

**Question**

I am working on an exercise about a metal gate on a high-k stack over n-type silicon, at zero bias. Interface states of constant density pin the surface Fermi level. The exercise asks me to add the semiconductor depletion charge and to show that the barrier shift it causes equals "its unpinned dipole shift multiplied by the pinning factor".

I can derive the pinning factor $S$ without depletion charge. With it, the barrier appears on both sides of my equation, because the depletion charge depends on the barrier. I also tried a numerical comparison, with these rough values for a Ru gate:

- Work function $W=4.80$ eV, silicon affinity $\chi=4.05$ eV, gap 1.12 eV.
- 0.5 nm of silicon oxide and 2.0 nm of hafnium oxide, with relative permittivities 3.9 and 18; silicon has 11.7.
- State density $D=10^{13}$ cm$^{-2}$ eV$^{-1}$, neutral level 0.55 eV below the conduction band edge.
- Donor density $N=10^{18}$ cm$^{-3}$, effective conduction-band density $N_C=2.8\times10^{19}$ cm$^{-3}$, temperature 300 K.

I solved one junction with the states and one without them, and divided the two depletion-induced shifts. The ratio is 0.681, but $S=0.698$. Is the statement only approximate?

**Answer**

Within the model the statement is exact if "its unpinned dipole shift" means the voltage drop produced by the depletion charge that the pinned junction actually holds. Your second junction holds a different charge, so your ratio answers a different question. Both can be worked out from one charge balance.

**Charge balance**

Let $\Phi=E_C-E_F$ at the silicon surface; this is the barrier. I write energies in eV and potentials in volts, so that they share numerical values. At zero bias the metal and the silicon have a common Fermi level. Measured from it, the vacuum level is at $W$ beside the metal and at $\chi+\Phi$ beside the silicon. The difference must drop across the insulator.

Let $Q_{it}$ be the interface-state charge and $Q_d$ the depletion charge, both per area. If their sum is positive, the silicon side is at the higher electrostatic potential, so electron energies are lower there. With $C$ the insulator capacitance per area, and no fixed charge or additional dipole in the stack,

$$W-\chi-\Phi=\frac{Q_{it}+Q_d}{C}. \tag{1}$$

Take states that are donor-like below the neutral level $E_N$ and acceptor-like above it. For constant $D$, with $f$ the Fermi function,

$$Q_{it}=qD\left[\int_{E_V}^{E_N}(1-f)\,dE-\int_{E_N}^{E_C}f\,dE\right]
=qD\left[E_N-E_V-\int_{E_V}^{E_C}f\,dE\right].$$

The last integral is $E_F-E_V$, apart from terms of order $kT e^{-(E_C-E_F)/kT}$ and $kT e^{-(E_F-E_V)/kT}$, which are negligible when the Fermi level is many $kT$ from both bands. Writing $\Phi_N=E_C-E_N$, we have $E_N-E_F=\Phi-\Phi_N$, and therefore

$$Q_{it}=qD(\Phi-\Phi_N). \tag{2}$$

A larger barrier puts the Fermi level lower, empties states and makes their charge more positive.

**The shift**

Insert (2) into (1) and collect the terms in $\Phi$:

$$\left(1+\frac{qD}{C}\right)\Phi=W-\chi+\frac{qD}{C}\Phi_N-\frac{Q_d}{C}.$$

Define $S=1/(1+qD/C)$, so that $S\,qD/C=1-S$. Multiplication by $S$ gives

$$\Phi=\underbrace{S(W-\chi)+(1-S)\Phi_N}_{\Phi_0}-S\frac{Q_d}{C}.$$

Here $\Phi_0$ is the barrier with the depletion charge omitted. Hence

$$\boxed{\Phi-\Phi_0=S\left(-\frac{Q_d(\Phi)}{C}\right)} \tag{3}$$

The bracket is the shift that this same charge would cause if the interface states could not respond. No linearization in $Q_d$ was made. That $Q_d$ depends on $\Phi$ does not spoil the identity; it means only that (3) must still be solved for $\Phi$.

Since $S/C=1/(C+qD)$, the shift is also $-Q_d/(C+qD)$. The states act as a capacitance $qD$ in parallel with the insulator. As the depletion charge lowers the barrier, the states take up electrons and cancel the fraction $1-S$ of the dipole. For $D\to0$ the full dipole shift survives; for $D\to\infty$ the shift vanishes.

**Solving for the barrier**

Let $\psi(x)$ be the upward band bending, zero in the bulk, and let $V_t=kT/q$. For ionized, uniform donors, nondegenerate electrons and negligible holes, Poisson's equation is

$$\psi''=\frac{qN}{\varepsilon}\left(1-e^{-\psi/V_t}\right),$$

with $\varepsilon$ the silicon permittivity. Multiply by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$, to the surface:

$$\tfrac12\psi'(0)^2=\frac{qN}{\varepsilon}\left[\psi_s-V_t+V_te^{-\psi_s/V_t}\right].$$

Gauss's law gives $Q_d=\varepsilon|\psi'(0)|$. The surface bending is $\psi_s=\Phi-\xi$, where $\xi=V_t\ln(N_C/N)$ is the bulk distance from $E_F$ to $E_C$. When $\psi_s$ is many $V_t$, the exponential can be dropped:

$$Q_d=\sqrt{2q\varepsilon N(\Phi-\xi-V_t)}. \tag{4}$$

Set $u=\sqrt{\Phi-\xi-V_t}$, $g=\sqrt{2q\varepsilon N}/C$ and $b=\Phi_0-\xi-V_t$. Then $Q_d/C=gu$. Subtracting $\xi+V_t$ from both sides of (3) gives $u^2=b-Sgu$, or

$$u^2+Sgu-b=0,\qquad u=-\frac{Sg}{2}+\sqrt{\left(\frac{Sg}{2}\right)^2+b}.$$

For $b>0$ this is the one positive root.

**Your numbers**

The two oxide layers in series give $C=3.700$ µF/cm². Then $qD/C=0.4330$ and $S=1/1.4330=0.6978$. Without depletion charge,

$$\Phi_0=0.6978(0.75)+0.3022(0.55)=0.6896\ \text{eV}.$$

With $\xi=0.0861$ V and $V_t=0.02585$ V, $b=0.5776$ V. With $g=0.1557$ V$^{1/2}$, the root is

$$u=-0.0543+\sqrt{0.0543^2+0.5776}=0.7076\ \text{V}^{1/2}.$$

The depletion charge is 0.408 µC/cm², and its dipole shift without state response is $-gu=-0.1102$ eV. The pinned shift is

$$0.6978(-0.1102)=-0.0769\ \text{eV}=-76.9\ \text{meV},$$

so $\Phi=0.6127$ eV. A finite-difference Poisson solution for the same inputs, with electrons and holes included and the states filled by the Fermi function, also gives 0.6127 eV.

Evaluating $Q_d$ at $\Phi_0$ instead of $\Phi$ would give $-Sg\sqrt b=-82.6$ meV, about 7% too large in magnitude relative to the self-consistent shift.

**Why your ratio differs**

Without states, the barrier $\Phi_u$ obeys $\Phi_u-(W-\chi)=-Q_u/C$, where $Q_u=Q_d(\Phi_u)$. Your ratio is therefore

$$R=\frac{-SQ_d/C}{-Q_u/C}=S\frac{Q_d(\Phi)}{Q_d(\Phi_u)}.$$

To find its direction, let $F(\Phi)=\Phi+Q_d(\Phi)/C$, which increases with $\Phi$. Equation (1), written for each junction at the same $W$, gives

$$F(\Phi_u)=W-\chi=F(\Phi)+\frac{qD}{C}(\Phi-\Phi_N).$$

If $\Phi>\Phi_N$, then $\Phi_u>\Phi$: the states pull the barrier down towards the neutral level, the pinned junction holds less depletion charge, and $R<S$. If $\Phi<\Phi_N$, both inequalities reverse and $R>S$. For $D>0$, equality requires $\Phi=\Phi_u=\Phi_N$.

In your case $\Phi_u=0.6371$ eV lies above $\Phi_N=0.55$ eV. The complete shifts are $-0.0769$ and $-0.1129$ eV, hence $R=0.681$. Changing only the work function to 4.40 eV puts the barriers below the neutral level and gives $R=0.829$. At $W=4.703$ eV the two definitions agree.

**The work-function slope is not $S$ either**

Differentiate (1) with respect to $W$, using (2) and the depletion capacitance $C_d=dQ_d/d\Phi=q\varepsilon N/Q_d$, which follows from (4):

$$1-\frac{d\Phi}{dW}=\frac{qD+C_d}{C}\frac{d\Phi}{dW}
\quad\Longrightarrow\quad
\frac{d\Phi}{dW}=\frac{1}{1/S+C_d/C}.$$

Here $C_d=0.407$ µF/cm², so the slope is $1/(1.4330+0.1100)=0.648$. Reading this slope as $S$ would overestimate the state density, because the depletion layer also screens. The formula uses (4) and fails once holes gather at the surface: for $D=10^{11}$ cm$^{-2}$ eV$^{-1}$ and $W=5.3$ eV it gives 0.92, while the slope with holes included is 0.65.

**Where constant density matters**

For a general state density, define $\bar D$ by $Q_{it}(\Phi_0)-Q_{it}(\Phi)=q\bar D(\Phi_0-\Phi)$. Subtracting (1) with and without $Q_d$ gives

$$\left(1+\frac{q\bar D}{C}\right)(\Phi-\Phi_0)=-\frac{Q_d}{C}.$$

The factor now depends on the states swept by the shift. As a test, I let the density rise quadratically away from the neutral level, doubling at 0.30 eV, while keeping its value at that level fixed. At $W=5.00$ eV the shift divided by the dipole is then 0.595, not 0.698. At your $W=4.80$ eV the same density profile changes the shift from $-76.9$ to $-73.8$ meV. That change is small because this profile keeps its full density near mid-gap, where the Fermi level lies. A density with two Gaussian peaks of height $10^{13}$ cm$^{-2}$ eV$^{-1}$, at 0.30 and 0.85 eV above the valence band edge and with standard deviations of 0.08 to 0.12 eV, leaves few states there and gives $-99$ to $-92$ meV.

**How far to trust the example**

Equation (4) needs neutral silicon beneath the 25 nm depletion layer. In a fully depleted thin body the charge is capped at $qN$ times the thickness controlled by the gate; (3) still holds, and 5 nm at this doping gives only $-15$ meV. The layer thicknesses and doping are in the range of planar bulk silicon gate stacks, but $D=10^{13}$ cm$^{-2}$ eV$^{-1}$ represents a poorly passivated interface. At $10^{11}$, with the same stack, $qD/C=0.0043$ and $S\approx0.996$, so there is almost no pinning. Real stacks can also break the assumption of no other charge or dipole. A positive fixed charge of $10^{12}$ elementary charges per cm² at the silicon surface would move the barrier by $-28$ meV, and a $+0.10$ eV error in the effective work function by $+65$ meV. The latter is nearly as large as the depletion shift itself. Random dopant placement is also appreciable: a cube one depletion width (25 nm) on a side contains about 16 donors, and square-root counting at fixed depletion width suggests a local spread of roughly 19 meV. If the width can adjust, (4) makes the charge vary only about as $\sqrt N$, which roughly halves this estimate. Both figures treat the donor charge as spread evenly over the cube face. For point donors with a responding depletion edge, a linear estimate gives about 17 meV at a single point and about 6 meV averaged over the face.

The other corrections estimated here each change the shift by about 5 meV or less. Incomplete donor ionization, with a rough donor depth of 45 meV, gives $-76.3$ meV; operation at 400 K, with the gap, affinity and neutral level held fixed, gives $-73.1$ meV, and about $-72$ meV if the gap narrows by 28 meV shared evenly between the band edges. As a check of sensitivity to the bulk level, an extra 20 meV of band bending gives $-78.3$ meV. Degeneracy moves the bulk level by about 0.3 meV, and surface holes are fewer than donors by a factor of about $10^7$.

The oxide fields are 1.5 MV/cm in the silicon oxide and 0.3 MV/cm in the hafnium oxide, below rough breakdown fields of 10 and 4 MV/cm. At zero bias there is no net tunnelling current. A rough tunnelling estimate reduces the probability density of metal states by a factor of about $6\times10^{-10}$ across the stack. Lighter masses, lower barriers or a two-band dispersion raise this to between $10^{-7}$ and $10^{-5}$, still a strong decay, which supports treating the pinning states here as interface defects rather than tails of metal wavefunctions. The remaining inputs and values are in the numerical output below.

## Values computed for the example and the checks

```
Temperature: 300 K
Ru work function, rough input: 4.80 eV
Si electron affinity, rough input: 4.05 eV
Si gap, rough input: 1.12 eV
Neutral level below conduction edge: 0.55 eV
Interface-state density: 1.00e+13 cm^-2 eV^-1
Donor density: 1.00e+18 cm^-3
Conduction-band effective density: 2.80e+19 cm^-3
Valence-band effective density: 2.65e+19 cm^-3
Relative permittivities Si, SiOx, HfO2: 11.7, 3.9, 18.0
SiOx and HfO2 thicknesses: 0.5, 2.0 nm
Stack capacitance C: 3.6998 uF/cm2
State loading qD/C: 0.4330
Pinning factor S: 0.6978
Thermal voltage: 0.02585 V
Bulk conduction edge above Fermi level: 0.0861 eV
Barrier without depletion charge: 0.6896 eV
Quadratic coefficient g: 0.15573 V^0.5
Quadratic constant b: 0.57757 V
Quadratic root u: 0.70758 V^0.5
Depletion charge: 0.4077 uC/cm2
Depletion width Qd/(qN): 25.45 nm
Unpinned dipole shift at this charge: -0.1102 eV
Pinned barrier shift: -0.0769 eV = -76.9 meV
Final barrier, closed form: 0.6127 eV
Final barrier, Poisson solution: 0.6127 eV
Largest barrier error in four cases: 0.09 ueV
State-free junction barrier: 0.6371 eV
State-free junction shift: -0.1129 eV
Ratio of two complete shifts: 0.6814
Same ratio at 4.40 eV work function: 0.8294
Work function for exact ratio S: 4.7031 eV
Depletion capacitance: 0.4071 uF/cm2
Work-function slope formula, numeric: 0.6481, 0.6481
U-density control at 5.00 eV, shift/dipole: 0.5946
U-density doubling distance: 0.30 eV
Example shift with U-density: -73.76 meV
Donor depth, rough input: 45 meV
Ionized bulk donor fraction: 0.763
Shift with incomplete ionization: -76.33 meV
Degeneracy change of bulk level: -0.33 meV
Surface holes divided by donors: 7.95e-08
Shift at 400 K, other inputs fixed: -73.08 meV
Shift with 20 meV more bending: -78.31 meV
Dopants in one depletion-width cube: 16.5
Rough random-dopant spread of shift: 18.9 meV
Fixed positive interface charge density: 1.0e+12 cm^-2
Barrier change from that fixed charge: -28.0 meV
Barrier change for +0.10 eV work function: 64.9 meV
Fields in SiOx, HfO2: 1.471, 0.319 MV/cm
Oxide affinities SiOx, HfO2, rough: 0.95, 2.40 eV
Tunnelling masses SiOx, HfO2, rough: 0.5, 0.2 m_e
Metal-state probability decay factor: 5.58e-10
```
